Null-collision free flights and the bias of an undersized total rate

**A flight with two rates**

Consider an electron whose chance of scattering per unit time is 1 until time 1, and 3 afterwards. Time is measured in an arbitrary unit. What is the probability S(2) that it has not scattered by time 2?

During a short time dt a surviving electron scatters with probability Γ dt, where Γ is the rate at that moment. Thus dS = −Γ S dt, and S falls exponentially while Γ is constant. The first interval contributes e⁻¹ and the second e⁻³, so

S(2) = e⁻¹ e⁻³ = e⁻⁴.

Now generate the same flight using a single constant rate, G = 3. Candidate events arrive at random at this rate. A candidate before time 1 is accepted as a collision with probability 1/3; a later one is always accepted. A rejected candidate, called a null collision, changes nothing: the electron keeps its velocity and the flight continues.

To survive the first interval, every candidate in it must be rejected. The number n of candidates has the Poisson probability e⁻³ 3ⁿ/n!, and each is rejected with probability 2/3. Summing over n gives

Σₙ e⁻³ (3ⁿ/n!) (2/3)ⁿ = e⁻³ Σₙ 2ⁿ/n! = e⁻³ e² = e⁻¹.

To survive the second interval there must be no candidate at all, which has probability e⁻³. The product is e⁻⁴, as required.

Repeat this with G = 2. Before time 1 the acceptance probability is 1/2, and survival is e⁻² e¹ = e⁻¹, still correct. After time 1 the ratio Γ/G is 3/2. No probability can exceed one, so every candidate is accepted, but candidates arrive only at rate 2. Survival of this interval is e⁻² instead of e⁻³, and the algorithm returns e⁻³ for S(2), too large by a factor e. More samples would only determine the wrong answer more precisely.

**The general survival law**

Let an electron in a parabolic band of mass m be driven by a constant force F. In atomic units (e = ħ = mₑ = 4πε₀ = 1) its wave vector and energy between collisions are

k(t) = k₀ + F t,  E(t) = |k(t)|²/(2m).

Collisions are taken to be instantaneous, with a rate Γ(E) that depends on the present state and not on the past. Since the path between collisions is fixed by k₀, Γ is a known function of time along it. Integrating dS/dt = −Γ S from S(0) = 1 gives

S(t) = exp[−∫₀ᵗ Γ(E(s)) ds].

Sampling this directly means drawing a random number r and solving ∫₀ᵗ Γ ds = −ln r for t, which in general needs a numerical inversion for every flight. Null collisions avoid it. Draw candidates at constant rate G, and accept one at time s with probability

p(s) = min[1, Γ(E(s))/G].

The probability density for exactly n candidates in (0,t), at the ordered times s₁ < … < sₙ, is Gⁿe⁻ᴳᵗ: a factor G for each event, and the exponential for the absence of others. Multiply by the rejection probabilities and integrate over the times. The integrand is symmetric in the times, so the ordered region contributes 1/n! of the unrestricted integral:

S_G(t) = e⁻ᴳᵗ Σₙ (1/n!) [G ∫₀ᵗ (1 − p) ds]ⁿ
= exp[−Gt + Gt − G ∫₀ᵗ p ds]
= exp[−∫₀ᵗ min(Γ, G) ds].

If G ≥ Γ along the whole path, min(Γ, G) = Γ and S_G = S. If not, write (x)₊ for x when x is positive and zero otherwise. Then min(Γ, G) = Γ − (Γ − G)₊, and

S_G(t)/S(t) = exp[∫₀ᵗ (Γ − G)₊ ds] ≥ 1.

This is the bias. It is absent until the path first enters a region where Γ > G, and the ratio never decreases afterwards. In the limit where G is far below Γ everywhere, all candidates are accepted and S_G = e⁻ᴳᵗ: the flight time then reflects the chosen number and no physics.

The proof uses the fact that a rejected event leaves the path untouched. Choosing a new direction at a null collision, or restarting the electron from k₀, would invalidate it.

**Cost and a diagnostic**

Let T be the flight time. It is the integral over t of a quantity that equals one while the flight lasts and zero afterwards. Averaging gives ⟨T⟩ = ∫₀^∞ S_G dt. While the flight lasts, a candidate appears in dt with probability G dt, so the mean number of candidates per flight is

⟨n⟩ = G ∫₀^∞ S_G dt = G⟨T⟩.

Doubling a valid G therefore doubles the number of candidates and leaves the distribution of T unchanged.

The accumulated true rate at the end of a flight, A = ∫₀ᵀ Γ ds, reveals an undersized G. By the same averaging, ⟨A⟩ = ∫₀^∞ Γ S_G dt. Split Γ into min(Γ, G) + (Γ − G)₊. Since min(Γ, G) S_G = −dS_G/dt, the first part integrates to S_G(0) − S_G(∞) = 1, provided that every flight eventually ends. Hence

⟨A⟩ = 1 + ∫₀^∞ (Γ − G)₊ S_G dt.

A valid G gives one. In the two-rate example with G = 2, the excess is 1 after time 1, where S_G = e⁻¹e^(−2(t−1)), so ⟨A⟩ = 1 + e⁻¹/2.

A simpler alarm is to record every candidate at which Γ > G. An alarm proves that G is too small. Silence proves less, because a finite run may not have visited the dangerous energies. A bound derived from the rate itself is safer.

**A rate with a steep threshold: polar optical phonons**

In a polar semiconductor such as GaN, electrons scatter strongly from longitudinal optical phonons. Take one phonon energy ω, independent of the phonon wave vector q. The coupling M follows from electrostatics. At high frequency only the electrons of the crystal screen a charge, with dielectric constant ε∞; in a static field the lattice also responds, and the constant is εₛ. The lattice part of the interaction between two unit charges is thus

(4π/q²)(1/εₛ − 1/ε∞) = −4πκ/q²,  κ = 1/ε∞ − 1/εₛ.

Second-order perturbation theory gives this interaction as the exchange of one phonon. Either charge may emit it, and each of the two orders contributes −|M|²/ω. For a crystal of volume V,

−2V|M|²/ω = −4πκ/q², so V|M|² = 2πωκ/q².

For emission, the golden rule sums over final wave vectors k′, with q = |k − k′| and thermal phonon occupation N:

Γₑ = 2π(N+1) ∫ d³k′/(2π)³ (2πωκ/q²) δ(E′ − E + ω).

Let c be the cosine of the angle between k and k′. Then d³k′ = 2π k′² dk′ dc, and k′dk′ = m dE′. The factors 2π cancel completely:

Γₑ = (N+1) κωm k′ ∫₋₁¹ dc/(k² + k′² − 2kk′c)
= (N+1) (κωm/k) ln[(k + k′)/|k − k′|].

The angular integral is (1/2kk′) ln[(k + k′)²/(k − k′)²], and the square in the logarithm removes the factor 2. Now set y = √(E/ω) and k_ω = √(2mω). Then k = k_ω y and k′ = k_ω√(y²−1). Because (y + √(y²−1))(y − √(y²−1)) = 1, the logarithm equals 2 ln(y + √(y²−1)) = 2 arccosh y. Absorption has k′ = k_ω√(y²+1) and a factor N, and its logarithm becomes 2 arcsinh y in the same way. With α = κ√(m/2ω), the prefactor 2κωm/k_ω is 2αω, and

Γ = 2αω [(N+1) arccosh(y)/y + N arcsinh(y)/y],

where the first term is present only for y > 1. Below the phonon energy an electron can only absorb; above it, emission sets in steeply.

A bound for all energies follows. Put y = cosh u, so that arccosh(y)/y = u/cosh u. Its derivative vanishes when cosh u = u sinh u, or coth u = u. The function u tanh u increases, so there is one solution, u* = 1.19968, found by numerical root search. The maximum is u*/cosh u* = 1/sinh u* = 0.66274. For absorption, arcsinh y has slope 1/√(1+y²) ≤ 1, hence arcsinh(y)/y ≤ 1. Therefore

Γ ≤ G_b = 2αω [(N+1)/sinh u* + N].

**Numbers for a flight from rest**

The model inputs, chosen to be roughly typical of GaN rather than taken as measured values, are m = 0.20, ε∞ = 5.35, εₛ = 8.9 and ω = 0.092 eV. Take a lattice temperature of 300 K and a field of 0.05 MV/cm. These give α = 0.4055, N = 0.02931 and 2αω = 113.35 per ps. The bound is

G_b = 113.35 × (1.02931 × 0.66274 + 0.02931) = 80.65 per ps.

A scan over energy finds the largest rate to be 79.8 per ps, at 0.297 eV, so the bound wastes little. At zero energy the rate is 2αωN = 3.3 per ps. A bound taken from the start of this flight would be too small by a factor of about 24.

From rest, k = Ft, so y = t/t₀ with t₀ = k_ω/F = 91.5 fs. By then the electron has gained ω from the field over a distance ω/F = 0.092 eV/(0.005 eV/nm) = 18.4 nm. Until t₀ it can only absorb. Beyond it, with δ = y − 1 small, arccosh(y)/y ≈ √(2δ), and the accumulated emission rate is

2αω(N+1)t₀ ∫₀^δ √(2x) dx = 10.67 × (2√2/3) δ^(3/2) ≈ 10.1 δ^(3/2).

It reaches one near δ = 0.21, about 20 fs after threshold. This is a leading-order estimate. It shows that survival should collapse within a few tens of femtoseconds.

The table compares the survival law, integrated by the trapezoidal rule in steps of 0.05 fs, with 100,000 null-collision flights for each G. The last two columns use G = G_b/4 = 20.16 per ps.

t (fs) | S, law | S, sampled | S_G, law | S_G, sampled
80 | 0.774 | 0.774 | 0.774 | 0.771
100 | 0.557 | 0.558 | 0.634 | 0.629
120 | 0.160 | 0.158 | 0.423 | 0.423
140 | 0.036 | 0.035 | 0.283 | 0.283
160 | 0.007 | 0.008 | 0.189 | 0.190

At 80 fs the small G does no harm, because the path has not yet met a rate above 20 per ps. It does so about 1 fs after threshold. For the rest of the table the biased survival falls at the constant rate G: between 100 and 160 fs by the factor exp(−20.16 × 0.060) = 0.298, and 0.634 × 0.298 = 0.189. At 160 fs about 26 times too many electrons are still in flight.

The integrated laws and the samples also give the following means per flight; the last two columns are sampled.

G/G_b | ⟨T⟩, law (fs) | ⟨T⟩, sampled (fs) | ⟨n⟩ | ⟨A⟩
2 | 93.5 | 93.5 | 15.06 | 1.00
1 | 93.5 | 93.5 | 7.54 | 1.00
0.5 | 98.8 | 99.1 | 4.00 | 1.40
0.25 | 116.5 | 116.4 | 2.34 | 2.71

The correct mean, 93.5 fs, is 3867 atomic units of time. The cost law gives 80.65 × 0.0935 = 7.54 candidates for G = G_b, as found. With G = G_b/2 the mean flight is only 6 % too long, but ⟨A⟩ is already 40 % above one. Since ∫₀^∞ Γ S dt = 1, the excess is ⟨A⟩ − 1 = ∫₀^∞ Γ (S_G − S) dt. The diagnostic is more sensitive here because it multiplies the added flight time, 5.3 fs, by the large true rate after threshold, about 75 per ps on average, which gives 0.40.

**From one flight to many**

A full simulation also needs the state after each real collision. Emission or absorption is chosen in proportion to its rate at that energy, which fixes k′. The cosine c has a density proportional to 1/q², that is, to 1/(a − c) with a = (k² + k′²)/(2kk′). Let r be uniform on (0,1), and equate it to the fraction of the probability between c and 1:

r = ln[(a − c)/(a − 1)] / ln[(a + 1)/(a − 1)].

Solving for c gives

c = a − (a − 1)[(a + 1)/(a − 1)]ʳ.

The azimuth about the old direction is uniform. The general procedure is:

1. Choose G ≥ Γ for every state the path can reach.
2. Draw a waiting time −ln(r)/G, with a fresh r, and move the electron along its path for that time.
3. Evaluate Γ at the new energy. With probability 1 − Γ/G, change nothing and return to step 2.
4. Otherwise choose the process and the angle, set the new wave vector, and return to step 2.

If the observation ends before the next candidate, move the electron to the end time and discard the rest of the waiting time. Exponential waiting has no memory, so a new time may be drawn when the run resumes.

The same property helps when Γ has no overall maximum but stays bounded over every finite range of energy. Over a window of length h, the wave vector cannot exceed |k₀| + |F|h in magnitude. Choose G for the energies below that limit, and if no candidate falls inside the window, begin another with a new G. Survival over successive windows multiplies, so the exponents add to the correct integral. After a null collision inside a window, the same G may be kept until the window ends. After a real collision, begin a new window from the new wave vector, because absorption may have raised the energy above the old limit.

**What the bias does to transport**

In the GaN example, 20,000 electrons start from a thermal distribution at 300 K. The first picosecond is discarded. Velocity along the force and energy are then averaged from 1 to 2 ps, with temperature and field held fixed as G changes.

G/G_b | velocity (10⁷ cm/s) | energy (eV) | above 1 eV at 2 ps
2 | 2.18 | 0.072 | none
1 | 2.17 | 0.072 | none
0.5 | 2.70 | 0.163 | 2.4 %
0.25 | 8.7 | 2.7 | 68 %

The two valid choices differ by 0.007 × 10⁷ cm/s in velocity. Each has a standard error of 0.003 × 10⁷ cm/s, so their difference has one of about 0.004 × 10⁷ cm/s, and the gap is compatible with chance. Halving the bound raises the velocity by 25 % and more than doubles the mean energy, although it lengthened the mean flight from rest by only 6 %. That mean is a poor guide to the damage, because electrons that miss an emission start their next flight with more energy. The mean energy at half the bound is also not a steady value: it continues to rise after 2 ps, so it depends on the averaging window.

At a quarter of the bound, an energy balance shows what has happened. Real events cannot be more frequent than G, so phonon emission removes at most Gω = 20.16 × 0.092 = 1.85 eV per ps. The field supplies F times the velocity: 0.005 eV/nm × 870 nm/ps = 4.4 eV per ps. The mean energy must therefore rise by at least 2.5 eV during the window. The tabulated energy is an average over a runaway, not a steady value. With the valid G, the field supplies only 0.005 × 217 = 1.1 eV per ps, which about 12 net emissions per ps can remove.

A different calculation confirms that these are properties of a capped rate. It moves 8000 electrons in steps of 0.5 fs and lets each scatter with probability 1 − exp[−min(Γ, G) × step]. With G = G_b/4 it gives 8.6 × 10⁷ cm/s and 2.7 eV; with the uncapped rate, 2.17 × 10⁷ cm/s and 0.073 eV. The undersized null-collision run is thus a sound simulation of the wrong material.

**The model beside real GaN**

The correct run keeps almost all electrons well below 1 eV, where a single parabolic valley is a reasonable first description. The runaway does not: upper valleys lie roughly one to two eV above the band minimum, and scattering into them is absent here. Its 8.7 × 10⁷ cm/s is an artefact, not a prediction for GaN.

Even the valid result describes the model rather than a device. Operation at 425 K instead of 300 K shortens the mean flight from rest by 28 % and lowers the velocity by 18 %. Phonons may also fail to stay in equilibrium. For 10¹⁶ electrons per cm³ and a rough phonon lifetime of 2 ps, spread the net emitted phonons over the modes with q < k_ω. This adds 0.042 to N, more than its thermal value, and shortens the flight by 21 %; the choice of modes makes this an order-of-magnitude estimate. Acoustic phonons matter less. With a deformation potential D = 8 eV and an elastic constant C = 260 GPa, the golden-rule rate D²k_BΘ m^(3/2)√(2E)/(πC) at temperature Θ shortens the flight from rest by 2 % and lowers the drift velocity by about 3 %. GaN is also piezoelectric, which gives acoustic phonons a second coupling of similar strength. Its size depends on constants that are not well fixed. With e₃₃ between 0.65 and 1.27 C/m², the coupling averaged over directions and screened by 10¹⁶ electrons per cm³, the two couplings together lower the drift velocity by roughly 5 to 7 %.

A deeper limit concerns the rate picture itself. The largest Γ, at 0.297 eV, corresponds to an energy width ħΓ = 0.053 eV, more than half the phonon energy. At the emission threshold itself the width is only 0.002 eV, but it has grown to 0.04 eV at an electron energy of 0.135 eV. Golden-rule rates with sharp energy conservation are then doubtful in detail, and a quantum-kinetic treatment would be needed to correct them. Null collisions sample the stated semiclassical model without time-step error, but they cannot repair its assumptions.
